# Quantum capacitance of graphene: two derivations and their assumptions: verification in Python

```python
# Result under test: the quantum capacitance per area of ideal graphene,
#   C_Q = e^2 d(n-p)/dEF = (2 e^2 kT/(pi hbar^2 v^2)) ln[2(1+cosh(EF/kT))],
# its limit 2 e^2 |EF|/(pi hbar^2 v^2) for |EF| >> kT, and its minimum
# (2 e^2 kT/(pi hbar^2 v^2)) ln 4 at EF = 0.
# EF: chemical potential from the Dirac point; n, p: electron and hole
# densities; v: band velocity; kT: thermal energy.
# Internal units: eV, nm, and capacitance per area in e/(V nm^2).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

velocity = 1.0e6                       # m/s, chosen model parameter
temperature = 300.0                    # K, chosen
oxide_uF = 2.0                         # uF/cm^2, chosen
hbar_v = const.hbar * velocity / const.e * 1e9          # eV nm
k_boltzmann = const.k / const.e                         # eV/K
kT = k_boltzmann * temperature
to_uF = const.e * 1e18 * 100.0         # e/(V nm^2) -> uF/cm^2
oxide = oxide_uF / to_uF

nodes, weights = np.polynomial.legendre.leggauss(400)


def carrier_density(level, thermal):
    """Carriers in one cone: 4 states per k, integrated over the k plane."""
    k_max = (abs(level) + 40 * thermal) / hbar_v
    k = 0.5 * k_max * (nodes + 1)
    occupation = expit((level - hbar_v * k) / thermal)
    integral = 0.5 * k_max * np.sum(weights * 2 * np.pi * k * occupation)
    return 4 * integral / (2 * np.pi) ** 2


def net_density(level, thermal=kT):
    return carrier_density(level, thermal) - carrier_density(-level, thermal)


def capacitance_from_definition(level, thermal=kT):
    step = 0.01 * thermal
    return (net_density(level + step, thermal)
            - net_density(level - step, thermal)) / (2 * step)


def capacitance_formula(level, thermal=kT, cone=hbar_v):
    return (2 * thermal / (np.pi * cone**2)
            * np.log(2 * (1 + np.cosh(level / thermal))))


def linear_law(level):
    return 2 * abs(level) / (np.pi * hbar_v**2)


# Closed form against the derivative of the integrated density
worst = 0.0
for eta in (-12.0, -3.0, -0.7, 0.0, 0.4, 1.5, 5.0, 15.0):
    ratio = capacitance_from_definition(eta * kT) / capacitance_formula(eta * kT)
    worst = max(worst, abs(ratio - 1))
assert worst < 2e-5                    # finite-difference error

# Slope of the capacitance and location of its minimum
for eta in (-4.0, -1.0, 0.0, 0.5, 2.0, 6.0):
    step = 0.05 * kT
    curvature = (net_density(eta * kT + step) - 2 * net_density(eta * kT)
                 + net_density(eta * kT - step)) / step**2
    slope = curvature * np.pi * hbar_v**2 / 2
    assert abs(slope - np.tanh(eta / 2)) < 1e-4
scan = np.linspace(-5, 5, 101)
scan_values = [capacitance_from_definition(x * kT) for x in scan]
assert abs(scan[int(np.argmin(scan_values))]) < 1e-12

# Value of the minimum at two temperatures, and its quadratic rise
cold = 100.0
for thermal in (kT, k_boltzmann * cold):
    minimum = 2 * thermal * np.log(4) / (np.pi * hbar_v**2)
    assert abs(capacitance_from_definition(0.0, thermal) / minimum - 1) < 2e-5
unit = 2 * kT / (np.pi * hbar_v**2)
rise = (capacitance_from_definition(0.2 * kT)
        - capacitance_from_definition(0.0)) / unit
assert abs(rise / (0.2**2 / 4) - 1) < 0.01   # next term is of order eta^4

# Thermal carriers at the Dirac point
thermal_carriers = carrier_density(0.0, kT)
assert abs(thermal_carriers / (np.pi / 6 * (kT / hbar_v) ** 2) - 1) < 1e-9

# Degenerate limit: exponentially small excess over the linear law
for eta in (3.0, 5.0, 7.0):
    excess = (capacitance_from_definition(eta * kT) - linear_law(eta * kT)) / unit
    assert abs(excess - 2 * np.log1p(np.exp(-eta))) < 2e-5
eta_one_percent = brentq(
    lambda x: linear_law(x * kT) / capacitance_formula(x * kT) - 0.99, 1, 10)
check = (linear_law(eta_one_percent * kT)
         / capacitance_from_definition(eta_one_percent * kT))
assert abs(check - 0.99) < 2e-5

# Density at large EF: power-law thermal term, exponentially small remainder
for eta in (4.0, 8.0, 12.0):
    power_part = ((eta * kT) ** 2 + (np.pi * kT) ** 2 / 3) / (np.pi * hbar_v**2)
    remainder = (power_part - net_density(eta * kT)) / (
        2 / np.pi * (kT / hbar_v) ** 2)
    assert 0 < remainder < 2 * np.exp(-eta)

# Honeycomb lattice, hopping 1 and bond length 1, so hbar*v = 3/2.
# The whole Brillouin zone is summed, with spin as the only factor put in.
grid = 2000
angle = 2 * np.pi * np.arange(grid) / grid
first, second = angle[:, None], angle[None, :]
band_squared = (3 + 2 * np.cos(first) + 2 * np.cos(second)
                + 2 * np.cos(first - second))
band = np.sqrt(np.maximum(band_squared, 0.0))
cell_area = 3 * np.sqrt(3) / 2


def lattice_capacitance(level, thermal):
    total = 0.0
    for sign in (1, -1):
        occupation = expit((level - sign * band) / thermal)
        empty = expit((sign * band - level) / thermal)
        total += np.mean(occupation * empty) / thermal
    return 2 * total / cell_area


lattice_rows = []
for eta in (0.0, 8.0):
    deviations = []
    for thermal in (0.01, 0.005):
        exact = lattice_capacitance(eta * thermal, thermal)
        cone_value = capacitance_formula(eta * thermal, thermal, 1.5)
        deviations.append(exact / cone_value - 1)
    assert abs(deviations[0]) < 0.01
    assert 3.8 < deviations[0] / deviations[1] < 4.2   # second order in energy
    lattice_rows.append((eta, deviations[0], deviations[1]))


# Gate equation solved numerically against the series combination
def gate_voltage(level):
    return level + net_density(level) / oxide


def series(level):
    return 1 / (1 / oxide + 1 / capacitance_formula(level))


for level in (0.0, 0.05, 0.2):
    centre, dv = gate_voltage(level), 1e-3
    charges = []
    for voltage in (centre - dv, centre + dv):
        solved = brentq(lambda x: gate_voltage(x) - voltage, -1, 1, xtol=1e-14)
        charges.append(net_density(solved))
    measured = (charges[1] - charges[0]) / (2 * dv)
    assert abs(measured / series(level) - 1) < 1e-4

# Worked example
print(f"band velocity v = {velocity:.2e} m/s")
print(f"temperature T = {temperature:.0f} K")
print(f"oxide capacitance C_ox = {oxide_uF:.2f} uF/cm^2")
print(f"hbar*v = {hbar_v:.5f} eV nm")
print(f"thermal energy kT = {kT:.6f} eV")
print(f"prefactor 2e^2kT/(pi hbar^2 v^2) = {unit * to_uF:.4f} uF/cm^2")
print(f"ln 4 = {np.log(4):.5f}")
c_min = capacitance_formula(0.0) * to_uF
print(f"minimum C_Q at {temperature:.0f} K = {c_min:.4f} uF/cm^2")
print(f"same minimum = {c_min / 100:.6f} F/m^2")
c_cold = capacitance_formula(0.0, k_boltzmann * cold) * to_uF
print(f"minimum C_Q at {cold:.0f} K = {c_cold:.4f} uF/cm^2")
print(f"n = p at Dirac point, {temperature:.0f} K = "
      f"{thermal_carriers * 1e14:.4e} cm^-2")
for level in (0.0, 0.05, 0.10, 0.20):
    value = capacitance_formula(level)
    print(f"EF = {level:.2f} eV: EF/kT = {level / kT:.4f}")
    print(f"  net density n-p = {net_density(level) * 1e14:.4e} cm^-2")
    print(f"  C_Q = {value * to_uF:.4f} uF/cm^2")
    print(f"  linear law = {linear_law(level) * to_uF:.4f} uF/cm^2")
    print(f"  total gate capacitance = {series(level) * to_uF:.4f} uF/cm^2")
    print(f"  gate voltage = {gate_voltage(level):.4f} V")
print(f"linear law 1% low at |EF|/kT = {eta_one_percent:.3f}")
print(f"  that is |EF| = {eta_one_percent * kT:.4f} eV")
root_law = 2 * np.sqrt(net_density(0.2) / np.pi) / hbar_v
print(f"square-root density law at 0.20 eV = {root_law * to_uF:.4f} uF/cm^2")
print(f"  its relative error = {100 * (root_law / capacitance_formula(0.2) - 1):.2f} %")
print(f"  linear law relative error at 0.20 eV = "
      f"{100 * (linear_law(0.2) / capacitance_formula(0.2) - 1):.4f} %")
print(f"largest relative error, formula vs definition = {worst:.1e}")
for eta, coarse, fine in lattice_rows:
    print(f"lattice excess over cone, EF/kT = {eta:.0f}, kT/t = 0.010: "
          f"{100 * coarse:.4f} %")
    print(f"lattice excess over cone, EF/kT = {eta:.0f}, kT/t = 0.005: "
          f"{100 * fine:.4f} %")
print("all tests passed")
```

Running it gives:

```
band velocity v = 1.00e+06 m/s
temperature T = 300 K
oxide capacitance C_ox = 2.00 uF/cm^2
hbar*v = 0.65821 eV nm
thermal energy kT = 0.025852 eV
prefactor 2e^2kT/(pi hbar^2 v^2) = 0.6086 uF/cm^2
ln 4 = 1.38629
minimum C_Q at 300 K = 0.8437 uF/cm^2
same minimum = 0.008437 F/m^2
minimum C_Q at 100 K = 0.2812 uF/cm^2
n = p at Dirac point, 300 K = 8.0771e+10 cm^-2
EF = 0.00 eV: EF/kT = 0.0000
  net density n-p = 0.0000e+00 cm^-2
  C_Q = 0.8437 uF/cm^2
  linear law = 0.0000 uF/cm^2
  total gate capacitance = 0.5934 uF/cm^2
  gate voltage = 0.0000 V
EF = 0.05 eV: EF/kT = 1.9341
  net density n-p = 3.1779e+11 cm^-2
  C_Q = 1.3415 uF/cm^2
  linear law = 1.1771 uF/cm^2
  total gate capacitance = 0.8029 uF/cm^2
  gate voltage = 0.0755 V
EF = 0.10 eV: EF/kT = 3.8682
  net density n-p = 8.9217e+11 cm^-2
  C_Q = 2.3795 uF/cm^2
  linear law = 2.3543 uF/cm^2
  total gate capacitance = 1.0866 uF/cm^2
  gate voltage = 0.1715 V
EF = 0.20 eV: EF/kT = 7.7363
  net density n-p = 3.1003e+12 cm^-2
  C_Q = 4.7091 uF/cm^2
  linear law = 4.7086 uF/cm^2
  total gate capacitance = 1.4038 uF/cm^2
  gate voltage = 0.4484 V
linear law 1% low at |EF|/kT = 3.914
  that is |EF| = 0.1012 eV
square-root density law at 0.20 eV = 4.8362 uF/cm^2
  its relative error = 2.70 %
  linear law relative error at 0.20 eV = -0.0113 %
largest relative error, formula vs definition = 6.0e-06
lattice excess over cone, EF/kT = 0, kT/t = 0.010: 0.0260 %
lattice excess over cone, EF/kT = 0, kT/t = 0.005: 0.0065 %
lattice excess over cone, EF/kT = 8, kT/t = 0.010: 0.2474 %
lattice excess over cone, EF/kT = 8, kT/t = 0.005: 0.0616 %
all tests passed
```
